\section*{How Self-Interstitial Supersaturation Mobilises Substitutional Gold in Silicon, part 2}

Gold in a silicon wafer is to be removed to a layer on one face. Most of it is substitutional, $\mathrm{Au_s}$, and hardly moves; a small interstitial minority, $\mathrm{Au_i}$, diffuses fast. Some surface treatments inject silicon self-interstitials, $\mathrm I$, which release gold through the kick-out reaction read to the left:
\begin{equation}
\mathrm{Au_i}\;\rightleftharpoons\;\mathrm{Au_s}+\mathrm I .
\label{kick}
\end{equation}
The question is how much this speeds up the removal.

The concentrations $C_i$, $C_s$ and $C_I$ of $\mathrm{Au_i}$, $\mathrm{Au_s}$ and $\mathrm I$ are dilute and given in $\mathrm{cm^{-3}}$. The superscript eq marks full equilibrium, $S=C_I/C_I^{\rm eq}$ is the supersaturation, and $R_0=C_s^{\rm eq}/C_i^{\rm eq}$. At fixed temperature, Fermi level and charge states, balanced kick-out gives $C_sC_I/C_i=K$ with $K=R_0C_I^{\rm eq}$, and hence
\begin{equation}
\frac{C_s}{C_i}=\frac{K}{C_I}=\frac{R_0C_I^{\rm eq}}{SC_I^{\rm eq}}=\frac{R_0}{S}.
\label{ratio}
\end{equation}
This assumes that kick-out dominates the vacancy route, or that vacancies are in recombination equilibrium with self-interstitials, so that their concentration is $C_V=C_V^{\rm eq}/S$. With total gold $G$, the mobile fraction $f$ and its gain at fixed $G$ are
\begin{equation}
G=C_i\left(1+\frac{R_0}{S}\right)
\quad\Longrightarrow\quad
f\equiv\frac{C_i}{G}=\frac{1}{1+R_0/S}=\frac{S}{S+R_0},
\label{f}
\end{equation}
\begin{equation}
\frac{f(S)}{f(1)}=\frac{S}{S+R_0}\cdot\frac{1+R_0}{1}=\frac{S(1+R_0)}{S+R_0}.
\label{gain}
\end{equation}
The gain cannot exceed $1+R_0$. If a gold-rich phase holds $C_i$ at $C_i^{\rm eq}$ instead, $C_s=C_s^{\rm eq}/S$.

The example has $R_0=100$, $C_I^{\rm eq}=10^{11}\ \mathrm{cm^{-3}}$, $K=10^{13}\ \mathrm{cm^{-3}}$ and $G=10^{12}\ \mathrm{cm^{-3}}$. At gold solubility $C_s^{\rm eq}=10^{16}\ \mathrm{cm^{-3}}$. In the "closed region", $C_I$ is raised suddenly to $20\,C_I^{\rm eq}$ and no atoms then enter or leave; releasing gold lowers $S$ from 20 to 18.5, or to 11.0 with ten times the gold. The "counted ratio" in the numerical output is $C_s/C_i$ found by summing statistical weights directly for four gold atoms on $10^5$ lattice sites and as many interstitial sites.

\section{From a larger mobile fraction to removal}

The symbols carried over are the interstitial, substitutional and self-interstitial concentrations $C_i$, $C_s$ and $C_I$; the total gold $G=C_i+C_s$; the supersaturation $S=C_I/C_I^{\rm eq}$; and the full-equilibrium gold ratio $R_0$. Local balance of kick-out gives $C_s/C_i=R_0/S$, a mobile fraction $f=S/(S+R_0)$, and the mass-action constant $K=R_0C_I^{\rm eq}$. Each substitutional atom released consumes one self-interstitial.

Let $x$ be the depth in the wafer, $D_i$ the diffusivity of interstitial gold and $D_I$ that of self-interstitials. Substitutional gold is taken as immobile. With $r$ the net rate of kick-out per volume, counted positive when it produces substitutional gold,
\begin{align}
\frac{\partial C_i}{\partial t}&=D_i\frac{\partial^2C_i}{\partial x^2}-r,
&\frac{\partial C_s}{\partial t}&=r,
&\frac{\partial C_I}{\partial t}&=D_I\frac{\partial^2C_I}{\partial x^2}+r,
\label{pde}
\end{align}
where $r=k(KC_i-C_IC_s)$ and $k$ is the rate constant for a self-interstitial to eject a gold atom. The factor $K$ makes $r$ vanish when mass action is satisfied. Adding the two gold equations removes $r$, and inserting $C_i=fG$ gives
\begin{equation}
\frac{\partial G}{\partial t}=D_i\frac{\partial^2(fG)}{\partial x^2}.
\label{G}
\end{equation}
If $S$ is uniform, $f$ can be taken outside the derivative:
\begin{equation}
\frac{\partial G}{\partial t}=D_{\rm eff}\frac{\partial^2G}{\partial x^2},
\qquad D_{\rm eff}=fD_i=\frac{S}{S+R_0}\,D_i .
\label{Deff}
\end{equation}
A gold atom diffuses with $D_i$ during the fraction $f$ of its time that it spends as an interstitial, and waits during the rest.

If $S$ varies with depth, the gold flux contained in \eqref{G} has two parts,
\begin{equation}
J=-D_i\frac{\partial(fG)}{\partial x}
=-D_if\frac{\partial G}{\partial x}-D_iG\,\frac{R_0}{(S+R_0)^2}\frac{\partial S}{\partial x},
\label{flux}
\end{equation}
since $df/dS=[(S+R_0)-S]/(S+R_0)^2$. The second part drives gold towards lower supersaturation. Suppose neither face absorbs gold. In the steady state $J=0$, so $C_i=fG$ is uniform and
\begin{equation}
G\propto\frac1f=1+\frac{R_0}{S}.
\label{nosink}
\end{equation}
Gold is then depleted where self-interstitials are abundant and collects where they are few. Supersaturation by itself mobilises and redistributes gold; capture requires a sink.

Equation \eqref{nosink} was tested by integrating \eqref{pde} for a trace of gold in a 300~$\mu$m wafer with $R_0=100$, $S$ held at 20 on one face and 1 on the other, and no gold sink. After 40\,000~s the profile agreed with \eqref{nosink} within 1\% at every depth. The total gold in the outermost cell on the injected side was 0.074 of that in the outermost cell opposite. At the faces themselves \eqref{nosink} gives $6/101=0.059$; the printed ratio is larger because it refers to cell centres, where $S$ lies slightly inside its boundary values.

Now let the face $x=0$ be a perfect gold sink, $G(0,t)=0$, and let the face $x=L$ reflect gold, $\partial G/\partial x=0$. The solutions of \eqref{Deff} that satisfy both conditions are $\sin(q_mx)\,e^{-q_m^2D_{\rm eff}t}$ with $\cos(q_mL)=0$, that is
\begin{equation}
q_m=\frac{(2m+1)\pi}{2L},\qquad m=0,1,2,\ldots
\end{equation}
For an initially uniform concentration $G_0$ the amplitude of each mode is
\begin{equation}
b_m=\frac2L\int_0^LG_0\sin(q_mx)\,dx=\frac{2G_0}{q_mL},
\end{equation}
because $\cos(q_mL)=0$ at the upper limit. The depth average of $\sin(q_mx)$ is $1/(q_mL)$ for the same reason. The fraction of gold left in the wafer is therefore
\begin{equation}
\Phi(t)=\sum_{m=0}^\infty\frac{2}{(q_mL)^2}e^{-q_m^2D_{\rm eff}t}
=\sum_{m=0}^\infty\frac{8}{(2m+1)^2\pi^2}e^{-(2m+1)^2t/\tau},
\label{series}
\end{equation}
with the longest decay time
\begin{equation}
\tau=\frac{1}{q_0^2D_{\rm eff}}=\frac{4L^2}{\pi^2fD_i}.
\label{tau}
\end{equation}

For a worked example take $R_0=100$, $C_I^{\rm eq}=10^{11}\ \mathrm{cm^{-3}}$, $D_i=10^{-5}\ \mathrm{cm^2/s}$, $D_I=5\times10^{-6}\ \mathrm{cm^2/s}$, $L=300\ \mu$m, a total gold concentration of $10^{12}\ \mathrm{cm^{-3}}$ and an anneal of 10~min at 1000~$^\circ$C. These are round model parameters. Without supersaturation $f=1/101=0.0099$; with $S=20$, $f=20/120=0.167$. The gain is
\begin{equation}
\frac{20\times101}{120}=16.8 ,
\end{equation}
somewhat below $S$ because $S/R_0$ is not negligible. The effective diffusivity rises from $9.9\times10^{-8}$ to $1.67\times10^{-6}\ \mathrm{cm^2/s}$, and at $S=20$
\begin{equation}
\tau=\frac{4\,(0.03\ \mathrm{cm})^2}{\pi^2\times1.667\times10^{-6}\ \mathrm{cm^2/s}}=219\ \mathrm s,
\end{equation}
compared with 3684~s at $S=1$. After 600~s the first term of \eqref{series} at $S=20$ is $0.811\,e^{-2.74}=0.052$, and the later terms are negligible. At $S=1$ the first two terms count, and their sum is $0.689+0.021=0.710$. Integration of \eqref{pde} for a trace of gold in a wafer already filled with self-interstitials gives 0.052 and 0.711, which confirms \eqref{Deff} for these cases.

These ideal figures assume that $S$ has its full value everywhere from the start and stays there. In practice self-interstitials enter from a face and are used up inside. Subtracting the second equation in \eqref{pde} from the third gives
\begin{equation}
\frac{\partial(C_I-C_s)}{\partial t}=D_I\frac{\partial^2C_I}{\partial x^2}.
\label{budget}
\end{equation}
Integrated over a wafer whose back face reflects self-interstitials, this says that the number entering per area equals the rise in stored self-interstitials plus the fall in substitutional gold.

The resulting sag in $C_I$ can be estimated. Once the wafer is filled, $\partial C_I/\partial t$ is small, and \eqref{budget} becomes $D_I\,\partial^2C_I/\partial x^2=w$ with $w=-\partial C_s/\partial t$. Take $w$ as uniform and equal to $(1-f)G/\tau$. Integrating twice with zero slope at $x=L$ gives a drop between the faces of
\begin{equation}
C_I(0)-C_I(L)=\frac{wL^2}{2D_I}=\frac{(1-f)G}{2D_I}\,\frac{\pi^2fD_i}{4}.
\end{equation}
Relative to the value at the source, and with $fG=C_i$,
\begin{equation}
\frac{C_I(0)-C_I(L)}{C_I(0)}\simeq\frac{\pi^2}{8}(1-f)\,\frac{D_iC_i}{D_IC_I}.
\label{sag}
\end{equation}
The thickness cancels. The ideal law needs self-interstitials to be transported more readily than gold, $D_iC_i\ll D_IC_I$. At $S=20$ the example has $D_iC_i=1.67\times10^{6}$ and $D_IC_I=10^{7}\ \mathrm{cm^{-1}s^{-1}}$, so the estimate is $1.23\times0.833\times0.167=0.17$: a noticeable sag, but not a collapse. This figure uses the initial gold content and is therefore too high; much of the gold has already left by the time the sag develops, and in a wafer filled beforehand the largest sag is about 0.10. With ten times the gold the estimate exceeds one, which means that a uniform $S$ can no longer be assumed.

Integrating \eqref{pde} in full, from a wafer initially at $S=1$ with the source and the gold sink both at the front face, gives the complete result of this model for the chosen parameters. With the source at $S=20$, 0.082 of the gold remains after 10~min; with the source at $S=1$, 0.727 remains. Gold content, geometry, sink and time are the same in both cases. The supersaturation thus raises the fraction removed from 27\% to 92\%.

Two separate calculations show what lifts the remainder from 0.052 to 0.082. If the gold is too dilute to consume self-interstitials but these must still diffuse in, 0.071 remains. If the wafer is filled beforehand but consumption is kept, 0.058 remains. The first figure corresponds to a lost time of $\tau\ln(0.0712/0.0523)=68$~s. This is close to the filling time of the wafer, $4L^2/(\pi^2D_I)=73$~s, obtained from \eqref{tau} with $D_I$ in place of $fD_i$. Delay is the larger of the two effects here. At ten times the gold concentration, with delay and consumption both included, 0.217 remains, so the fraction removed depends on the contamination level, unlike in the ideal law.

Local balance also needs a fast reaction. For a mode of wavenumber $q$ at fixed $C_I$, write $k_f=kK$ and $k_r=kC_I$ for the two conversion rates. Inserting a decay $e^{-\lambda t}$ in the gold equations gives
\begin{equation}
(D_iq^2+k_f-\lambda)(k_r-\lambda)=k_fk_r .
\end{equation}
Multiplying out and solving for the factor $\lambda$ that remains small when the reaction is fast,
\begin{equation}
\lambda=\frac{D_iq^2k_r}{k_f+k_r+D_iq^2-\lambda}
\simeq fD_iq^2\left[1-\frac{(1-f)D_iq^2}{k_f+k_r}\right],
\label{slow}
\end{equation}
where $f=k_r/(k_f+k_r)$ and $\lambda\simeq fD_iq^2$ was used in the denominator. If every self-interstitial that comes within a radius $a$ of a gold atom reacts, the steady profile around the atom is $C_I(1-a/\rho)$ at distance $\rho$, and the inward flux through a sphere is $4\pi aD_IC_I$. Hence $k=4\pi aD_I$. With $a=0.5$~nm the longest mode is slowed by 0.06\%. An additional reaction barrier of 0.5~eV slows both conversions by its Boltzmann factor, about 95 at 1000~$^\circ$C, and would raise this to 5.5\%, so a substantially higher barrier would invalidate the assumption of local balance.

The parameters lie in the rough regime of gold in silicon at 1000~$^\circ$C, where the gold solubility is of order $10^{16}\ \mathrm{cm^{-3}}$. One combination is set low: measurements of self-diffusion and metal diffusion put the product $D_IC_I^{\rm eq}$ at about $3$--$4\times10^{6}\ \mathrm{cm^{-1}s^{-1}}$ at this temperature, some seven times the $5\times10^{5}\ \mathrm{cm^{-1}s^{-1}}$ used here, so by \eqref{sag} the example overstates the consumption of self-interstitials. With $C_I^{\rm eq}=7\times10^{11}\ \mathrm{cm^{-3}}$ and the other parameters unchanged, the largest sag in a filled wafer is 0.014, the gold left is about 0.07 at $S=20$ and 0.71 at $S=1$, ten times the gold leaves about 0.09 instead of 0.217, and the closed region settles at $S=19.8$ and $18.0$; the same consumption effects then set in at about seven times the gold concentration. The separate values of $C_I^{\rm eq}$ and $D_I$ are much less certain than their product, and so is $R_0$: the gain would be 7.3 for $R_0=10$ and 19.6 for $R_0=1000$. A value $S=20$ represents strong injection. The estimate also depends strongly on the reflecting back face, since a bare silicon surface can absorb self-interstitials. If the back face is held at $S=1$, the gold left rises from 0.082 to 0.36. The mobile fraction then falls from 0.17 at the front to 0.01 at the back, and by \eqref{flux} the gradient of $S$ pushes gold away from the front sink. A design that relies on injected self-interstitials therefore benefits from a back face that does not absorb them, or from injection at both faces.

Two further effects are small for these numbers. If the initial vacancy concentration is about $10^{11}\ \mathrm{cm^{-3}}$, recombination down to $1/S$ of that value uses up $0.95\times10^{11}\ \mathrm{cm^{-3}}$ self-interstitials, or 4.8\% of the number stored at $S=20$. The interstitial gold concentration, $1.7\times10^{11}\ \mathrm{cm^{-3}}$, is far below its solubility value of $10^{14}\ \mathrm{cm^{-3}}$, so a gold-rich phase has no tendency to form in the bulk. Clustering of the surplus self-interstitials is left out; it would lower $S$.

The Fermi level matters little in the bulk but strongly in a heavily doped layer. If all substitutional gold is a singly charged acceptor, already in intrinsic material, and interstitial gold is neutral, the ratio $C_s/C_i$ is multiplied by $n/n_i$, where $n$ is the electron density and $n_i$ its intrinsic value. Neutrality with donor density $N_D$, together with $np=n_i^2$ for electrons and holes, gives
\begin{equation}
n-\frac{n_i^2}{n}=N_D
\quad\Longrightarrow\quad
\frac{n}{n_i}=\frac{N_D}{2n_i}+\sqrt{1+\left(\frac{N_D}{2n_i}\right)^2}.
\end{equation}
For a rough $n_i=10^{19}\ \mathrm{cm^{-3}}$, a bulk doping of $10^{16}\ \mathrm{cm^{-3}}$ shifts the ratio by 0.05\%. In a layer with $10^{20}\ \mathrm{cm^{-3}}$ donors the factor is $5+\sqrt{26}=10.1$, with carrier degeneracy neglected; including it raises the factor to about 11.5. The gold acceptor level lies near mid-gap, so in intrinsic silicon only part of the gold is charged. If $\gamma$ is the ratio of charged to neutral substitutional gold there, the factor is $(1+\gamma\,n/n_i)/(1+\gamma)$, about 5.5 for $\gamma=1$. With the full factor 10.1, at $S=20$ the ratio in the layer becomes $10.1\times5=50.5$, and for equal $C_i$ the layer holds $(1+50.5)/(1+5)=8.6$ times as much gold per volume as the bulk. A layer much thinner than one eighth of the wafer cannot hold most of the gold by this effect alone. The perfect sink assumed above therefore stands for stronger binding, such as pairing with dopants or precipitation, and its finite capacity would leave more gold behind than the figures given here. The values used in the example are collected in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
Temperature: 1000 deg C
Equilibrium Au_s at gold solubility: 1e+16 cm^-3
Equilibrium Au_i at gold solubility: 1e+14 cm^-3
Equilibrium self-interstitials: 1e+11 cm^-3
Mass-action constant K: 1e+13 cm^-3
Total gold: 1e+12 cm^-3
Au_i diffusivity: 1e-05 cm^2/s
Self-interstitial diffusivity: 5e-06 cm^2/s
Wafer thickness: 300 um
Anneal time: 10 min
S=1: ratio=100, mobile fraction=0.00990
S=1: Au_i=9.901e+09, Au_s=9.901e+11 cm^-3
S=1: D_eff=9.901e-08 cm^2/s, decay time=3684.0 s
S=1: ideal gold left=0.7101, kinetic check=0.7105
S=1: counted ratio=99.9946, mean I=0.5000, mean V=2.9998
S=20: ratio=5, mobile fraction=0.16667
S=20: Au_i=1.667e+11, Au_s=8.333e+11 cm^-3
S=20: D_eff=1.667e-06 cm^2/s, decay time=218.9 s
S=20: ideal gold left=0.0523, kinetic check=0.0524
S=20: counted ratio=5.0004, mean I=9.9989, mean V=0.1500
Mobility gain: 16.83
Largest possible mobility gain: 101
Mobility gain if R0=10: 7.333
Mobility gain if R0=1000: 19.63
Au_s with gold phase present, S=20: 5e+14 cm^-3
Closed region final S, example gold: 18.54
Closed region final S, ten times the gold: 11.04
No sink: front/back total gold: 0.07408
Full model gold left, S=1 source: 0.727
Full model gold left, S=20 source: 0.08151
Gold left, arrival delay only: 0.07123
Gold left, consumption only: 0.05849
Gold left, back face held at S=1: 0.3601
Gold left, ten times the gold: 0.2174
Grid change in gold left, S=1: 0.0001358
Grid change in gold left, S=20: 2.95e-05
Capture radius: 0.5 nm
Finite-rate slowing, no barrier: 0.06057 %
Finite-rate slowing, 0.5 eV barrier: 5.519 %
Rough equilibrium vacancies: 1e+11 cm^-3
I lost to initial vacancies / I at S=20: 4.75 %
Rough intrinsic carrier density: 1e+19 cm^-3
Bulk donor doping: 1e+16 cm^-3
Ratio shift if Au_s is an acceptor, bulk: 0.05001 %
Donor doping of a heavily doped layer: 1e+20 cm^-3
Ratio factor if Au_s is an acceptor, layer: 10.1
\end{verbatim}
